**Interface energies in a polar (001) superlattice: the sum and the split**

For hosts AX and BY, superlattices with one B–X and one A–Y interface determine the sum Γ = γ_BX + γ_AY, where γ is an interface energy per in-plane cell. Separate values also require x = μ_X + μ_B, the reservoir energy of one X and one B atom. The program diagonalizes a one-orbital tight-binding model and asserts that Γ from unlike-interface cells agrees with the sum from cells with two like interfaces. It asserts the link-count identity on 500 random stacks and predicts the energy of a separate cell with three B–X interfaces and one A–Y interface. It also asserts that symmetric local cuts agree with the like-interface result, and checks the electrostatic and strain formulas numerically. The output gives Γ = 0.139 eV, while each separate energy shifts by 0.154 eV across the range of x set by bulk BX and AY alone. Requiring that neither interface energy be negative narrows this range and reduces the shift to 0.139 eV. The parameters are round model values, not a calculation of a real material.

## Numerical check

```python
"""
Result under test: total energies of (001) superlattices AX/BY with one B-X
and one A-Y interface fix only the sum Gamma = gamma_BX + gamma_AY.
Separate values require x = mu_X + mu_B, a reservoir choice.

A, B: cations; X, Y: anions; e_AX etc.: bulk energy per atom pair.
gamma: interface energy per in-plane cell (area a^2/2).
Model: zincblende, one orbital per atom, nearest-neighbour hopping, two
electrons per atom pair, plus a constant energy for each bond.
One matrix row represents one atomic plane at fixed in-plane wave vector.
Parameters are round model values, in the rough regime of CdSe/ZnTe.
"""
import numpy as np
from math import lgamma
from scipy import constants as const
from scipy.optimize import minimize_scalar

LEVEL = {"A": 0.8, "X": -0.9, "B": 2.0, "Y": -0.3}             # eV
HOP = {"AX": 1.20, "BY": 1.20, "BX": 1.25, "AY": 1.15}         # eV
PAIR = {"AX": 1.00, "BY": 1.00, "BX": 1.08, "AY": 1.02}        # eV per bond
LATTICE = 0.61                                                 # nm
AREA = LATTICE**2 / 2
MESH = 12


def stack(lengths, first_is_anion):
    """Alternating cation/anion planes; slabs alternate between two hosts."""
    planes = []
    for slab, length in enumerate(lengths):
        for _ in range(length):
            anion = (len(planes) % 2 == 1) != first_is_anion
            planes.append(("XY" if anion else "AB")[slab % 2])
    return planes


def link_names(planes):
    return ["".join(sorted((p, planes[(i + 1) % len(planes)])))
            for i, p in enumerate(planes)]


def half_angle_cosines(mesh):
    return np.cos((np.arange(mesh) + 0.5) * np.pi / (2 * mesh))


def solve(planes, mesh=MESH, local=False):
    """Total energy; optionally plane populations, link energies and gap."""
    size = len(planes)
    names = link_names(planes)
    hop = np.array([HOP[q] for q in names])
    repulsion = np.array([2 * PAIR[q] for q in names])
    onsite = np.array([LEVEL[p] for p in planes])
    from_cation = np.array([p in "AB" for p in planes])
    here = np.arange(size)
    above = (here + 1) % size
    energy, gap = 0.0, np.inf
    population, link_energy = np.zeros(size), np.zeros(size)
    for c1 in half_angle_cosines(mesh):
        for c2 in half_angle_cosines(mesh):
            coupling = (2 * hop * np.where(from_cation, c1, c2)).astype(complex)
            coupling[-1] *= 1j      # superlattice Bloch phase pi/2
            h = np.diag(onsite).astype(complex)
            h[here, above] += coupling
            h[above, here] += coupling.conj()
            if local:
                values, vectors = np.linalg.eigh(h)
                occ = vectors[:, :size // 2]
                population += 2 * np.sum(abs(occ)**2, axis=1)
                overlap = np.sum(occ.conj() * occ[above], axis=1)
                link_energy += 4 * np.real(coupling * overlap)
            else:
                values = np.linalg.eigvalsh(h)
            energy += 2 * values[:size // 2].sum()
            gap = min(gap, values[size // 2] - values[size // 2 - 1])
    energy = energy / mesh**2 + repulsion.sum()
    if local:
        return (energy, population / mesh**2,
                link_energy / mesh**2 + repulsion, gap)
    return energy


def bulk_energy(name, mesh=MESH, scale=1.0):
    """Bulk energy per pair from the closed two-band spectrum."""
    c = half_angle_cosines(mesh)
    phase = 2 * np.pi * (np.arange(200) + 0.5) / 200
    c1, c2, p = np.meshgrid(c, c, phase, indexing="ij")
    g2 = (2 * HOP[name] * scale)**2 * (c1**2 + c2**2 + 2*c1*c2*np.cos(p))
    cation, anion = LEVEL[name[0]], LEVEL[name[1]]
    root = np.sqrt(((cation - anion) / 2)**2 + g2)
    return cation + anion - 2 * root.mean() + 4 * PAIR[name]


bulk = {name: bulk_energy(name) for name in HOP}
e_ax, e_by = bulk["AX"], bulk["BY"]

# Superlattices containing one interface of each kind.
thicknesses = [(16, 16), (24, 16), (16, 24), (24, 24)]
energies = np.array([solve(stack([2*n, 2*m], False)) for n, m in thicknesses])
design = np.array([[n, m, 1] for n, m in thicknesses], float)
slope_ax, slope_by, gamma_sum = np.linalg.lstsq(design, energies, rcond=None)[0]
excess = energies - np.array([n*e_ax + m*e_by for n, m in thicknesses])
assert abs(slope_ax - e_ax) < 2e-5 and abs(slope_by - e_by) < 2e-5
assert abs(gamma_sum - excess[-1]) < 2e-4

# Actual link counts: mixed superlattices leave one interface direction free.
rows = []
for n, m in thicknesses:
    s = stack([2*n, 2*m], False)
    q = link_names(s)
    rows.append([s.count("A"), s.count("Y"), q.count("BX"), q.count("AY")])
rows = np.array(rows)
mixed_rank = np.linalg.matrix_rank(rows)
assert mixed_rank == 3 and np.all(rows @ np.array([0, 0, 1, -1]) == 0)

rng = np.random.default_rng(4)
count_rows = []
for _ in range(500):
    s = []
    for _ in range(rng.integers(4, 13)):
        s += [rng.choice(["A", "B"]), rng.choice(["X", "Y"])]
    q = link_names(s)
    assert q.count("BX") - q.count("AY") == 2*(s.count("X") - s.count("A"))
    count_rows.append([s.count(z) for z in "AXBY"]
                      + [q.count("BX"), q.count("AY")])
all_rank = np.linalg.matrix_rank(np.array(count_rows))
assert all_rank == 4

# Cells containing two like interfaces give reservoir-dependent values.
n_like = 20
energy_bx = solve(stack([2*n_like + 1]*2, True))
energy_ay = solve(stack([2*n_like + 1]*2, False))


def interface_energies(x):
    host = n_like * (e_ax + e_by)
    return (0.5*(energy_bx - host - x),
            0.5*(energy_ay - host - (e_ax + e_by - x)))


x_low, x_high = e_ax + e_by - bulk["AY"], bulk["BX"]
window = x_high - x_low
assert window > 0
x_mid = (x_low + x_high) / 2
low, mid, high = [interface_energies(x) for x in (x_low, x_mid, x_high)]
assert abs(sum(mid) - gamma_sum) < 2e-4

# Predict an independent cell with three B-X interfaces and one A-Y interface.
four = stack([33, 33, 32, 32], True)
four_links = link_names(four)
assert (four_links.count("BX"), four_links.count("AY")) == (3, 1)
four_energy = solve(four)
predictions = []
for x in (x_low, x_high):
    g_bx, g_ay = interface_energies(x)
    predictions.append(four.count("A")*e_ax + four.count("Y")*e_by
                       + (four.count("X") - four.count("A"))*x
                       + four_links.count("BX")*g_bx
                       + four_links.count("AY")*g_ay)
assert np.max(abs(np.array(predictions) - four_energy)) < 2e-4

# Local energies around the B-X interface, with adjustable bond sharing.
n_loc = 32
planes = stack([2*n_loc, 2*n_loc], False)
total, population, links, gap = solve(planes, local=True)
onsite = population * np.array([LEVEL[p] for p in planes])
assert abs(total - onsite.sum() - links.sum()) < 1e-8
assert gap >= LEVEL["A"] - LEVEL["Y"] - 1e-9
is_anion = np.array([p in "XY" for p in planes])
plain = np.zeros(len(planes))
plain[n_loc:3*n_loc] = 1
symmetric = plain.copy()
symmetric[n_loc] = symmetric[3*n_loc] = 0.5
plain_values, symmetric_values, plain_sums = [], [], []
for share in (0.0, 0.5, 1.0):          # fraction of bond energy given to anion
    fraction = np.where(is_anion, share, 1-share)
    site = onsite + fraction*(links + np.roll(links, 1))
    g_plain = plain @ site - n_loc/2*(e_ax + e_by)
    g_other = (1-plain) @ site - n_loc/2*(e_ax + e_by)
    plain_values.append(g_plain)
    plain_sums.append(g_plain + g_other)
    symmetric_values.append(symmetric @ site - (n_loc/2 - 0.5)*e_ax
                            - n_loc/2*e_by - x_mid/2)
assert np.max(abs(np.array(symmetric_values) - mid[0])) < 5e-4
assert np.max(abs(np.array(plain_sums) - gamma_sum)) < 2e-4


def bulk_link(name):
    step = 1e-4
    derivative = (bulk_energy(name, scale=1+step)
                  - bulk_energy(name, scale=1-step)) / (2*step)
    return derivative/2 + 2*PAIR[name]


link_difference = bulk_link("BY") - bulk_link("AX")
assert abs(plain_values[2] - plain_values[0] - link_difference) < 5e-4
atom_pairs = symmetric.sum() / 2
electron_excess = symmetric @ population - 2*atom_pairs
assert abs(electron_excess) < 5e-4

# In-plane mesh convergence.
mesh_fine = 16
fine_sum = (solve(stack([32, 32], False), mesh_fine)
            - 16*(bulk_energy("AX", mesh_fine) + bulk_energy("BY", mesh_fine)))
mesh_shift = fine_sum - excess[0]
assert abs(mesh_shift) < 5e-3

# Electrostatic limits, checked by a periodic finite-difference solution.
EPS0 = const.epsilon_0 / const.e * 1e-9          # e/(V nm)
eps_a, eps_b, mismatch = 10.0, 9.0, 0.10
thickness = 24 * LATTICE / 2
half_nodes = 200
spacing = thickness / half_nodes


def poisson_energy(charge):
    """Field energy in eV/nm2 for sheet charges in e/nm2 on a ring."""
    size = 2*half_nodes
    strength = EPS0*np.repeat([eps_a, eps_b], half_nodes)/spacing
    matrix = np.diag(strength + np.roll(strength, 1))
    i = np.arange(size)
    matrix[i, (i+1) % size] -= strength
    matrix[(i+1) % size, i] -= strength
    potential = np.zeros(size)
    potential[1:] = np.linalg.solve(matrix[1:, 1:], charge[1:])
    return 0.5*charge @ potential


s_a, s_b = thickness/(EPS0*eps_a), thickness/(EPS0*eps_b)
sigma = 0.5/AREA
sheets = np.zeros(2*half_nodes)
sheets[0], sheets[half_nodes] = sigma, -sigma
charged_energy = 0.5*sigma**2*s_a*s_b/(s_a+s_b)
assert np.isclose(poisson_energy(sheets), charged_energy, rtol=1e-7)
charged_drop = sigma*s_a*s_b/(s_a+s_b)
double = np.zeros(2*half_nodes)
dipole_charge = mismatch*EPS0*eps_a/spacing
double[50], double[51] = dipole_charge, -dipole_charge
lineup_energy = -0.5*mismatch**2/(s_a+s_b)
numeric_lineup = poisson_energy(double) - 0.5*dipole_charge*mismatch
assert np.isclose(numeric_lineup, lineup_energy, rtol=1e-6)

# Biaxial misfit energy when an unstrained bulk reference is used by mistake.
c11, c12, misfit = 70e9, 40e9, 0.008
modulus = c11 + c12 - 2*c12**2/c11


def scaled_elastic(ratio):
    return (c11 + c12 + 0.5*c11*ratio**2 + 2*c12*ratio)/1e9


minimum = minimize_scalar(scaled_elastic).fun*1e9
assert np.isclose(minimum, modulus, rtol=1e-8)
strain_bilayer = modulus*misfit**2*(LATTICE*1e-9)**3/4/const.e

# Rough size of on-site charging and of ideal mixing in one interface plane.
hubbard = 2.0
reference = {"A": population[n_loc], "X": population[n_loc+1],
             "B": population[3*n_loc], "Y": population[3*n_loc+1]}
change = population - np.array([reference[p] for p in planes])
charging = 0.5*hubbard*np.sum(change**2)
temperature, sites = 600.0, 1000000
entropy_site = (lgamma(sites+1) - 2*lgamma(sites/2+1))/sites
assert abs(entropy_site - np.log(2)) < 2e-5
mixing = const.k*temperature/const.e*entropy_site
to_joule = const.e/(AREA*1e-18)

print("Energies are per in-plane cell unless another unit is stated")
print(f"lattice constant {LATTICE:.2f} nm; cell area {AREA:.5f} nm2")
print("levels A, X, B, Y (eV):", *[LEVEL[p] for p in "AXBY"])
for name in HOP:
    print(f"{name}: hopping {HOP[name]:.2f} eV; pair {PAIR[name]:.2f} eV/bond; "
          f"bulk {bulk[name]:.5f} eV/pair")
for (n, m), e, d in zip(thicknesses, energies, excess):
    print(f"n={n}, m={m} bilayers: E={e:.5f} eV; excess={d:.6f} eV")
print(f"fitted bulk slopes AX, BY: {slope_ax:.6f}, {slope_by:.6f} eV/pair")
print(f"fitted Gamma: {gamma_sum:.5f} eV = {gamma_sum*to_joule:.4f} J/m2")
print(f"thickness shift 16 to 24 bilayers: {excess[-1]-excess[0]:.2e} eV")
print(f"mesh shift {MESH} to {mesh_fine} per half axis (quarter zone): {mesh_shift:.2e} eV")
print(f"mixed-cell count rank: {mixed_rank} for 4 unknowns")
print(f"all-stack count rank: {all_rank} for 6 unknowns")
print(f"like-interface cells, n={n_like}: BX {energy_bx:.5f}, "
      f"AY {energy_ay:.5f} eV")
print(f"x range set by bulk BX and AY: {x_low:.5f} to {x_high:.5f} eV; W={window:.5f} eV")
for label, x, pair in (("low", x_low, low), ("middle", x_mid, mid),
                       ("high", x_high, high)):
    print(f"x {label} {x:.5f} eV: gamma_BX={pair[0]:.5f}, "
          f"gamma_AY={pair[1]:.5f}, sum={sum(pair):.5f} eV")
print(f"middle x: gamma_BX={mid[0]*to_joule:.4f}, "
      f"gamma_AY={mid[1]*to_joule:.4f} J/m2")
print(f"3 BX + 1 AY cell: direct {four_energy:.5f} eV")
print(f"same cell predicted at low, high x: {predictions[0]:.5f}, "
      f"{predictions[1]:.5f} eV")
print("bond shares to anion: 0, 0.5, 1")
print("plain-cut BX values (eV):", *[f"{v:.5f}" for v in plain_values])
print("plain-cut sums (eV):", *[f"{v:.5f}" for v in plain_sums])
print("symmetric-cut BX values at middle x (eV):",
      *[f"{v:.5f}" for v in symmetric_values])
print(f"bulk link difference BY-AX: {link_difference:.5f} eV")
print(f"BX region electron excess: {electron_excess:.2e} electrons")
print(f"smallest sampled gap: {gap:.4f} eV")
print(f"electrostatic slabs: {thickness:.2f} nm each; "
      f"relative permittivities {eps_a:.0f}, {eps_b:.0f}")
print(f"lineup mismatch {mismatch:.2f} V: {lineup_energy*AREA:.2e} eV")
print(f"charge e/2 per cell: {charged_energy*AREA:.3f} eV; "
      f"slab voltage {charged_drop:.2f} V")
print(f"C11, C12: {c11/1e9:.0f}, {c12/1e9:.0f} GPa; misfit {100*misfit:.1f}%")
print(f"strain error: {strain_bilayer:.5f} eV/bilayer; "
      f"24 bilayers {24*strain_bilayer:.4f} eV")
print(f"on-site charging estimate, U={hubbard:.1f} eV: {charging:.5f} eV "
      "for both interfaces")
print(f"ideal half-half mixing at {temperature:.0f} K: -{mixing:.4f} eV/site")
print("no test failed")
```

It prints:

```
Energies are per in-plane cell unless another unit is stated
lattice constant 0.61 nm; cell area 0.18605 nm2
levels A, X, B, Y (eV): 0.8 -0.9 2.0 -0.3
AX: hopping 1.20 eV; pair 1.00 eV/bond; bulk -0.82791 eV/pair
BY: hopping 1.20 eV; pair 1.00 eV/bond; bulk 0.68570 eV/pair
BX: hopping 1.25 eV; pair 1.08 eV/bond; bulk -0.08230 eV/pair
AY: hopping 1.15 eV; pair 1.02 eV/bond; bulk 0.24894 eV/pair
n=16, m=16 bilayers: E=-2.13682 eV; excess=0.138573 eV
n=24, m=16 bilayers: E=-8.76008 eV; excess=0.138573 eV
n=16, m=24 bilayers: E=3.34875 eV; excess=0.138573 eV
n=24, m=24 bilayers: E=-3.27451 eV; excess=0.138573 eV
fitted bulk slopes AX, BY: -0.827908, 0.685696 eV/pair
fitted Gamma: 0.13857 eV = 0.1193 J/m2
thickness shift 16 to 24 bilayers: -2.84e-08 eV
mesh shift 12 to 16 per half axis (quarter zone): 5.65e-09 eV
mixed-cell count rank: 3 for 4 unknowns
all-stack count rank: 4 for 6 unknowns
like-interface cells, n=20: BX -2.93956, AY -2.61398 eV
x range set by bulk BX and AY: -0.39116 to -0.08230 eV; W=0.30885 eV
x low -0.39116 eV: gamma_BX=0.14792, gamma_AY=-0.00934, sum=0.13857 eV
x middle -0.23673 eV: gamma_BX=0.07070, gamma_AY=0.06787, sum=0.13857 eV
x high -0.08230 eV: gamma_BX=-0.00651, gamma_AY=0.14508, sum=0.13857 eV
middle x: gamma_BX=0.0609, gamma_AY=0.0584 J/m2
3 BX + 1 AY cell: direct -4.50753 eV
same cell predicted at low, high x: -4.50753, -4.50753 eV
bond shares to anion: 0, 0.5, 1
plain-cut BX values (eV): 0.02430 0.07048 0.11666
plain-cut sums (eV): 0.13857 0.13857 0.13857
symmetric-cut BX values at middle x (eV): 0.07070 0.07070 0.07070
bulk link difference BY-AX: 0.09236 eV
BX region electron excess: -8.60e-09 electrons
smallest sampled gap: 1.1002 eV
electrostatic slabs: 7.32 nm each; relative permittivities 10, 9
lineup mismatch 0.10 V: -3.33e-05 eV
charge e/2 per cell: 4.684 eV; slab voltage 18.74 V
C11, C12: 70, 40 GPa; misfit 0.8%
strain error: 0.00146 eV/bilayer; 24 bilayers 0.0350 eV
on-site charging estimate, U=2.0 eV: 0.02149 eV for both interfaces
ideal half-half mixing at 600 K: -0.0358 eV/site
no test failed
```
